# Crossing of the Top Valence Bands in Quasi-Cubic AlGaN: a numerical check

```python
"""Top valence bands of wurtzite AlGaN in the quasi-cubic model.

Result under test: for H = Dcr*Lz^2 + (Dso/3)*L.sigma with Dso > 0, the
Gamma9 and upper Gamma7 doublets cross only at Dcr = 0. As Dcr falls through
zero, the z-orbital weight of the highest doublet jumps from 0 to 2/3.
Dcr: crystal-field splitting; Dso: spin-orbit splitting; delta = Dso/3.
L: orbital angular momentum of X, Y, Z orbitals (units of hbar); z = c axis.
Energies are electron energies in meV, lengths in nm, wave numbers in 1/nm.
The spherical k.p term has inverse masses 0.5 (across an orbital) and
7 (along an orbital), in units of 1/m0. All material inputs are rough.
"""
import numpy as np
from scipy import constants as const

# Cartesian orbital operators and Pauli matrices; basis = orbital x spin
Lx = np.array([[0, 0, 0], [0, 0, -1j], [0, 1j, 0]])
Ly = np.array([[0, 0, 1j], [0, 0, 0], [-1j, 0, 0]])
Lz = np.array([[0, -1j, 0], [1j, 0, 0], [0, 0, 0]])
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1, -1]).astype(complex)
I2 = np.eye(2)
PROJ = [np.kron(np.diag(row), I2) for row in np.eye(3)]

DSO = 18.0
DELTA = DSO / 3
CF_GAN, CF_ALN = 20.0, -200.0
INV_ACROSS, INV_ALONG = 0.5, 7.0
INV_DIFF = INV_ALONG - INV_ACROSS
HB = const.hbar**2 / (2 * const.m_e) / const.e * 1e3 * 1e18  # meV nm^2
TEMP = 300.0
KT = const.k * TEMP / const.e * 1e3


def hamiltonian(cf, par=DELTA, perp=DELTA):
    return (cf * np.kron(Lz @ Lz, I2) + par * np.kron(Lz, sz)
            + perp * (np.kron(Lx, sx) + np.kron(Ly, sy)))


def kinetic(kvecs):
    """Spherical k.p matrices for an array of wave vectors."""
    kvecs = np.atleast_2d(kvecs)
    outer = kvecs[:, :, None] * kvecs[:, None, :]
    orb = INV_DIFF * outer
    orb = orb + INV_ACROSS * np.sum(kvecs**2, axis=1)[:, None, None] * np.eye(3)
    full = np.einsum('nij,ab->niajb', orb, I2).reshape(len(kvecs), 6, 6)
    return -HB * full


def doublet_weights(matrix):
    """Energies and (x, y, z) weights of the three doublets, top first."""
    energy, vec = np.linalg.eigh(matrix)
    result = []
    for i in (4, 2, 0):
        v = vec[:, i:i + 2]
        weights = [np.trace(v.conj().T @ p @ v).real / 2 for p in PROJ]
        result.append((energy[i:i + 2].mean(), weights))
    return result


def top_z(matrix):
    return doublet_weights(matrix)[0][1][2]


def top_energy(matrix):
    return np.linalg.eigvalsh(matrix)[-1]


def switch_point(matrix_of, start, end):
    """Bisect for the point where the computed top state gains z weight."""
    assert top_z(matrix_of(start)) < 1 / 3 < top_z(matrix_of(end))
    for _ in range(36):
        mid = (start + end) / 2
        if top_z(matrix_of(mid)) < 1 / 3:
            start = mid
        else:
            end = mid
    return (start + end) / 2


def formula_energies(cf):
    root = np.sqrt((cf - DELTA)**2 + 8 * DELTA**2)
    return cf + DELTA, (cf - DELTA + root) / 2, (cf - DELTA - root) / 2


def formula_weight(cf):
    u = DELTA - cf
    return 0.5 * (1 + u / np.sqrt(u**2 + 8 * DELTA**2))


def crystal_field(x):
    return CF_GAN + (CF_ALN - CF_GAN) * x


def c_axis_mass(cf):
    k = 1e-3
    h0 = hamiltonian(cf)
    drop = top_energy(h0) - top_energy(h0 + kinetic([0, 0, k])[0])
    return HB * k**2 / drop


def thermal_z(cf, nr=48, na=24):
    """Boltzmann hole average of z weight over all bands and wave vectors."""
    r, wr = np.polynomial.legendre.leggauss(nr)
    a, wa = np.polynomial.legendre.leggauss(na)
    kmax = np.sqrt(30 * KT / (HB * INV_ACROSS))
    k, u = np.meshgrid(kmax * (r + 1) / 2, (a + 1) / 2, indexing='ij')
    measure = (wr[:, None] * wa[None, :] * k**2).ravel()
    kv = np.stack([k * np.sqrt(1 - u**2), 0 * k, k * u], axis=-1).reshape(-1, 3)
    energy, vec = np.linalg.eigh(hamiltonian(cf) + kinetic(kv))
    occ = np.exp((energy - top_energy(hamiltonian(cf))) / KT) * measure[:, None]
    zpart = np.sum(np.abs(vec[:, 4:6, :])**2, axis=1)
    return np.sum(occ * zpart) / np.sum(occ)


# Energies, weights, gap product and band-edge slope against diagonalization
for cf in (-200.0, -37.0, -5.0, -0.3, 0.4, 5.0, 20.0, 90.0):
    doublets = doublet_weights(hamiltonian(cf))
    assert np.allclose([d[0] for d in doublets],
                       sorted(formula_energies(cf), reverse=True), atol=1e-9)
    heavy = [d for d in doublets if d[1][2] < 1e-8]
    mixed = [d for d in doublets if d[1][2] >= 1e-8]
    assert len(heavy) == 1 and len(mixed) == 2
    e9, upper, lower = heavy[0][0], mixed[0][0], mixed[1][0]
    assert abs((e9 - upper) * (e9 - lower) - 2 * DELTA * cf) < 1e-7
    assert e9 > lower and np.sign(e9 - upper) == np.sign(cf)
    assert abs(mixed[0][1][2] - formula_weight(cf)) < 1e-9
    step = 1e-3
    slope = (top_energy(hamiltonian(cf + step))
             - top_energy(hamiltonian(cf - step))) / (2 * step)
    assert abs(slope - (1 - doublets[0][1][2])) < 1e-6
    assert abs(doublets[0][1][0] - doublets[0][1][1]) < 1e-9

# Crossing position, one-sided limits and the degenerate quartet
cf_cross = switch_point(hamiltonian, 25.0, -40.0)
assert abs(cf_cross) < 1e-7
w_above, w_below = top_z(hamiltonian(1e-5)), top_z(hamiltonian(-1e-5))
assert w_above < 1e-8 and abs(w_below - 2 / 3) < 1e-5
e_zero, v_zero = np.linalg.eigh(hamiltonian(0.0))
assert np.allclose(e_zero, [-2 * DELTA] * 2 + [DELTA] * 4, atol=1e-10)
quartet = v_zero[:, 2:]
quartet_range = np.linalg.eigvalsh(quartet.conj().T @ PROJ[2] @ quartet)
assert np.allclose(quartet_range, [0, 0, 2 / 3, 2 / 3], atol=1e-10)

# Composition of crossing and of 90 percent z weight
x_cross = switch_point(lambda x: hamiltonian(crystal_field(x)), 0.0, 1.0)
assert abs(x_cross - CF_GAN / (CF_GAN - CF_ALN)) < 1e-8
w_goal = 0.9
cf_goal = DELTA * (1 - np.sqrt(2) * (2 * w_goal - 1)
                   / np.sqrt(w_goal * (1 - w_goal)))
assert abs(top_z(hamiltonian(cf_goal)) - w_goal) < 1e-9
x_goal = (CF_GAN - cf_goal) / (CF_GAN - CF_ALN)

# Band-edge mass along c from finite differences
mass_above, mass_below = c_axis_mass(0.01), c_axis_mass(-0.01)
mass_aln = c_axis_mass(CF_ALN)
for cf, mass in ((0.01, mass_above), (-0.01, mass_below), (CF_ALN, mass_aln)):
    w = 0.0 if cf > 0 else formula_weight(cf)
    assert abs(mass * (INV_ACROSS + INV_DIFF * w) - 1) < 1e-3


def polarization(cf):
    wx, _, wz = doublet_weights(hamiltonian(cf))[0][1]
    return (wx - wz) / (wx + wz)


pol_above, pol_below = polarization(1e-5), polarization(-1e-5)
assert abs(pol_above - 1) < 1e-6 and abs(pol_below + 0.6) < 1e-4

# Unequal spin-orbit couplings along and across c
PAR, PERP = 6.0, 5.0
cf_uneq = switch_point(lambda c: hamiltonian(c, PAR, PERP), 25.0, -40.0)
w_uneq = top_z(hamiltonian(cf_uneq - 1e-5, PAR, PERP))
assert abs(cf_uneq - (PERP**2 / PAR - PAR)) < 1e-7
assert abs(w_uneq - 2 * PAR**2 / (2 * PAR**2 + PERP**2)) < 1e-5

# Coherent biaxial strain; D3 is the quasi-cubic deformation potential
D3 = 6000.0
C_RATIO = 0.26
A_GAN, A_ALN, C_GAN = 0.319, 0.311, 0.519


def in_plane_strain(x, a_sub):
    return a_sub / (A_GAN + (A_ALN - A_GAN) * x) - 1


def strained(x, a_sub):
    e = in_plane_strain(x, a_sub)
    tensor = np.diag([e, e, -2 * C_RATIO * e])
    return hamiltonian(crystal_field(x)) - D3 * np.kron(tensor, I2)


x_strained = {}
for name, a_sub in (("GaN", A_GAN), ("AlN", A_ALN)):
    xs = switch_point(lambda x: strained(x, a_sub), 0.0, 1.0)
    shift = -D3 * (1 + 2 * C_RATIO) * in_plane_strain(xs, a_sub)
    assert abs(crystal_field(xs) + shift) < 1e-6
    x_strained[name] = (xs, 100 * in_plane_strain(xs, a_sub), shift)

# Infinite well along c: lowest state has kz = pi/width
WELL = 10.0
k_well = np.pi / WELL
well_shift = HB * INV_DIFF * k_well**2
x_well = switch_point(lambda x: hamiltonian(crystal_field(x))
                      + kinetic([0, 0, k_well])[0], 0.0, 1.0)
assert abs(crystal_field(x_well) + well_shift) < 1e-6

# Random-alloy spread of the evenly weighted mean Al fraction in a sphere
RADIUS = 3.0
density = 2 / (np.sqrt(3) / 2 * A_GAN**2 * C_GAN)
sites = int(round(4 / 3 * np.pi * RADIUS**3 * density))
sd_x = np.sqrt(x_cross * (1 - x_cross) / sites)
rng = np.random.default_rng(5)
samples = [np.mean(rng.random(sites) < x_cross) for _ in range(2000)]
assert abs(np.std(samples) / sd_x - 1) < 0.1  # sampling error is near 2 %
sd_cf = sd_x * (CF_GAN - CF_ALN)

# Thermal average: symmetry value, continuity and grid convergence
thermal_zero = thermal_z(0.0)
assert abs(thermal_zero - 1 / 3) < 1e-6
assert abs(thermal_z(0.1) - thermal_z(-0.1)) < 0.01
for cf in (CF_GAN, CF_ALN):
    assert abs(thermal_z(cf) - thermal_z(cf, 80, 48)) < 1e-4

print(f"Crystal field, GaN and AlN: {CF_GAN:.0f}, {CF_ALN:.0f} meV")
print(f"Spin-orbit splitting: {DSO:.0f} meV; delta: {DELTA:.0f} meV")
print(f"Crossing found at crystal field: {abs(cf_cross):.1e} meV (magnitude)")
print(f"Top z weight just above zero field: {abs(w_above):.4f}")
print(f"Top z weight just below zero field: {w_below:.4f}")
print(f"Quartet z weight range: {abs(quartet_range[0]):.4f} to "
      f"{quartet_range[-1]:.4f}")
print(f"Levels at zero field: {e_zero[-1]:.2f} (x4), {e_zero[0]:.2f} (x2) meV")
print(f"Crossing Al fraction, relaxed: {x_cross:.4f}")
print(f"z weight {w_goal:.1f} at field {cf_goal:.2f} meV, Al {x_goal:.4f}")
print("Table: Al fraction | field, E9, E7+, E7- (meV) | top z | 300 K mean z")
for x in (0.0, 0.05, 0.10, 0.20, 0.50, 1.0):
    cf = crystal_field(x)
    e9, eu, el = formula_energies(cf)
    print(f"{x:.2f} | {cf:.1f}, {e9:.2f}, {eu:.2f}, {el:.2f} | "
          f"{abs(top_z(hamiltonian(cf))):.4f} | {thermal_z(cf):.3f}")
print(f"Inverse masses across, along: {INV_ACROSS}, {INV_ALONG} (1/m0)")
print(f"c-axis edge mass just above zero field: {mass_above:.3f} m0")
print(f"c-axis edge mass just below zero field: {mass_below:.3f} m0")
print(f"c-axis edge mass in AlN: {mass_aln:.3f} m0")
print(f"Polarization degree above, below: {pol_above:.3f}, {pol_below:.3f}")
print(f"Thermal energy at {TEMP:.0f} K: {KT:.2f} meV")
print(f"300 K mean z weight at zero field: {thermal_zero:.4f}")
print(f"Lattice constants a, GaN and AlN: {A_GAN}, {A_ALN} nm")
print(f"Lattice constant c, GaN: {C_GAN} nm")
print(f"Deformation potential D3: {D3 / 1000:.1f} eV; C13/C33: {C_RATIO}")
for name, (xs, strain, shift) in x_strained.items():
    print(f"Crossing Al fraction, coherent on {name}: {xs:.3f}")
    print(f"  in-plane strain {strain:.3f} %, field shift {shift:.1f} meV")
print(f"Well width {WELL:.0f} nm: field shift {well_shift:.1f} meV")
print(f"Crossing Al fraction in that well: {x_well:.3f}")
print(f"Unequal couplings along, across: {PAR:.1f}, {PERP:.1f} meV")
print(f"  crossing field {cf_uneq:.2f} meV, z weight below {w_uneq:.3f}")
print(f"Alloy sphere radius {RADIUS:.0f} nm: {sites} cation sites")
print(f"  spread of Al fraction {sd_x:.4f}, of field {sd_cf:.2f} meV")
for cf_gan in (10.0, 40.0):
    x_alt = switch_point(lambda x: hamiltonian(
        cf_gan + (CF_ALN - cf_gan) * x), 0.0, 1.0)
    print(f"Crossing Al fraction if GaN field is {cf_gan:.0f} meV: {x_alt:.3f}")
print("finished without a failed check")
```

It prints:

```
Crystal field, GaN and AlN: 20, -200 meV
Spin-orbit splitting: 18 meV; delta: 6 meV
Crossing found at crystal field: 1.1e-10 meV (magnitude)
Top z weight just above zero field: 0.0000
Top z weight just below zero field: 0.6667
Quartet z weight range: 0.0000 to 0.6667
Levels at zero field: 6.00 (x4), -12.00 (x2) meV
Crossing Al fraction, relaxed: 0.0909
z weight 0.9 at field -16.63 meV, Al 0.1665
Table: Al fraction | field, E9, E7+, E7- (meV) | top z | 300 K mean z
0.00 | 20.0, 26.00, 18.00, -4.00 | 0.0000 | 0.219
0.05 | 9.0, 15.00, 10.12, -7.12 | 0.0000 | 0.278
0.10 | -2.0, 4.00, 5.38, -13.38 | 0.7132 | 0.346
0.20 | -24.0, -18.00, 2.23, -32.23 | 0.9352 | 0.501
0.50 | -90.0, -84.00, 0.74, -96.74 | 0.9924 | 0.849
1.00 | -200.0, -194.00, 0.35, -206.35 | 0.9983 | 0.963
Inverse masses across, along: 0.5, 7.0 (1/m0)
c-axis edge mass just above zero field: 2.000 m0
c-axis edge mass just below zero field: 0.207 m0
c-axis edge mass in AlN: 0.143 m0
Polarization degree above, below: 1.000, -0.600
Thermal energy at 300 K: 25.85 meV
300 K mean z weight at zero field: 0.3333
Lattice constants a, GaN and AlN: 0.319, 0.311 nm
Lattice constant c, GaN: 0.519 nm
Deformation potential D3: 6.0 eV; C13/C33: 0.26
Crossing Al fraction, coherent on GaN: 0.045
  in-plane strain 0.112 %, field shift -10.2 meV
Crossing Al fraction, coherent on AlN: 0.557
  in-plane strain -1.126 %, field shift 102.6 meV
Well width 10 nm: field shift 24.4 meV
Crossing Al fraction in that well: 0.202
Unequal couplings along, across: 6.0, 5.0 meV
  crossing field -1.83 meV, z weight below 0.742
Alloy sphere radius 3 nm: 4945 cation sites
  spread of Al fraction 0.0041, of field 0.90 meV
Crossing Al fraction if GaN field is 10 meV: 0.048
Crossing Al fraction if GaN field is 40 meV: 0.167
finished without a failed check
```
